# Ion transit time across a Child-law sheath

**Lecturer:** Fix the model first. Positive ions of charge $e$ and mass $M$ enter the sheath at $x=0$ and strike the electrode at $x=s$. There are no collisions and no electrons inside the sheath, the field vanishes at $x=0$, and the ion current density $J$ is steady. The voltage $U>0$ is the potential drop from edge to electrode. The electron temperature $T_e$ is in volts, so $eT_e$ is an energy.

## Problem 1: The crossing time at given width

*An ion starts from rest at the sheath edge. Find its motion, and from it the transit time $\tau_i$ in terms of $s$, $U$ and $M$.*

**Student:** The field depends on the ion density, the density on the speed, and the speed on the field. Don't I have to solve a nonlinear equation for the potential first?

**Lecturer:** Not if you ride along with the ion. The ion density is $J/(ev)$, so Poisson's equation reads

$$\frac{dE}{dx}=\frac{J}{\varepsilon_0 v}.$$

The field felt by the moving ion changes at the rate

$$\frac{dE}{dt}=v\,\frac{dE}{dx}=\frac{J}{\varepsilon_0}.$$

**Student:** The speed cancels, so the field grows linearly in time: $E=Jt/\varepsilon_0$.

**Lecturer:** Now integrate Newton's law $M\,dv/dt=eE$ twice, with $v=0$ and $x=0$ at $t=0$:

$$v=\frac{b t^2}{2},\qquad x=\frac{b t^3}{6},\qquad b=\frac{eJ}{\varepsilon_0 M}.$$

At the electrode $t=\tau_i$, and dividing the two expressions gives $v_w\tau_i/3=s$ for the final speed $v_w$.

**Student:** I would have said $v_w\tau_i/2=s$. The ion starts at zero and ends at $v_w$, so its average speed is $v_w/2$.

**Lecturer:** That average belongs to constant acceleration. Here the acceleration is $bt$. It starts at zero, the ion lingers near the edge, and the time average of $t^2$ gives $v_w/3$. Energy conservation supplies $v_w=(2eU/M)^{1/2}$, hence

$$\boxed{\tau_i=3s\left(\frac{M}{2eU}\right)^{1/2}}$$

**Student:** But an ion at rest carrying a finite current means an infinite density at the edge.

**Lecturer:** The density $J/(ev)$ does diverge there, but the charge does not. The sheath holds the charge that entered during one transit, $J\tau_i$ per unit area, which is finite. It equals $\varepsilon_0E$ at the electrode, as Gauss's law demands.

## Problem 2: The potential and the current

*Use the same motion to find the potential profile and the relation between $J$, $U$ and $s$.*

**Student:** Let $\Phi(x)$ be the drop from the edge to $x$. Energy conservation says $\Phi\propto v^2\propto t^4$, while $x\propto t^3$. So

$$\Phi(x)=U\left(\frac{x}{s}\right)^{4/3}.$$

**Lecturer:** Good. For the current, use $b=6s/\tau_i^3$ and insert the transit time.

**Student:** Then

$$J=\frac{\varepsilon_0M}{e}\,\frac{6s}{\tau_i^3}
=\frac{2\varepsilon_0M}{9e\,s^2}\left(\frac{2eU}{M}\right)^{3/2}
=\frac49\,\frac{\varepsilon_0U}{s^2}\left(\frac{2eU}{M}\right)^{1/2}.$$

**Lecturer:** That is the Child law. It ties $s$ to $U$ once the plasma has fixed $J$.

## Problem 3: Eliminating the width

*The plasma delivers the Bohm flux, $J=en_su_B$ with $u_B=(eT_e/M)^{1/2}$, where $n_s$ is the ion density at the sheath edge. Express $s$ and $\tau_i$ through $n_s$, $T_e$ and $U$.*

**Lecturer:** Define the ion plasma frequency and the Debye length with the edge density:

$$\omega_{pi}=\left(\frac{e^2n_s}{\varepsilon_0M}\right)^{1/2},\qquad
\lambda_D=\left(\frac{\varepsilon_0T_e}{en_s}\right)^{1/2},\qquad
\lambda_D\,\omega_{pi}=u_B.$$

**Student:** With the Bohm flux, $b=\omega_{pi}^2u_B$. The final speed is $v_w=b\tau_i^2/2$, so

$$\omega_{pi}^2\tau_i^2=\frac{2v_w}{u_B}=2\left(\frac{2U}{T_e}\right)^{1/2}.$$

**Lecturer:** Take the root, and use $s=v_w\tau_i/3$ for the width:

$$\boxed{\tau_i=\frac{\sqrt2}{\omega_{pi}}\left(\frac{2U}{T_e}\right)^{1/4}},\qquad
s=\frac{\sqrt2}{3}\,\lambda_D\left(\frac{2U}{T_e}\right)^{3/4}.$$

**Student:** These two results contradict each other. Problem 1 says a higher voltage shortens the transit, as $U^{-1/2}$. Now it lengthens it, as $U^{1/4}$.

**Lecturer:** Ask what is held fixed. In Problem 1 you raise $U$ at constant $s$. Here you raise it at constant $n_s$ and $T_e$, and the sheath widens as $U^{3/4}$. The product $U^{3/4}U^{-1/2}$ is $U^{1/4}$. The ion is faster, but its path has grown by more.

## Problem 4: The entry speed

*Let the ion enter at $u_B$ instead of at rest, and keep the other premises. Find the new transit time $\tau_1$ at the same $n_s$, $T_e$ and $U$.*

**Student:** This was my next complaint. We let the ion start at rest, then we claimed that it arrives at the Bohm speed.

**Lecturer:** So repair it. The step $dE/dt=J/\varepsilon_0$ never used the starting speed.

**Student:** Then the field is still linear in time, and the speed merely gains a constant:

$$v=u_B\left(1+\frac{\omega_{pi}^2t^2}{2}\right).$$

Energy conservation now gives $v_w^2=u_B^2+2eU/M=u_B^2(1+2U/T_e)$. Setting $t=\tau_1$,

$$\omega_{pi}\tau_1=\sqrt2\left[\left(1+\frac{2U}{T_e}\right)^{1/2}-1\right]^{1/2}.$$

**Lecturer:** Compare it with Problem 3. With $q=2U/T_e$,

$$\frac{\tau_1}{\tau_i}=\left[\frac{(1+q)^{1/2}-1}{q^{1/2}}\right]^{1/2}\longrightarrow 1\quad\text{for } q\to\infty,$$

and the leading deviation is $-1/(2q^{1/2})$. So for $U\gg T_e$ the entry speed hardly changes the transit time.

**Student:** So starting from rest overestimates the time.

**Lecturer:** Yes, because $(1+q)^{1/2}<1+q^{1/2}$ for every positive $q$, which keeps the ratio below one.

## Problem 5: Slow and fast drive

*Add a small ripple to the voltage, $U[1+a\cos(\omega t+\psi)]$ with $a\ll1$, where $\psi$ is the phase at which the ion enters. Keep $s$ and the shape $(x/s)^{4/3}$ of the potential fixed, and let the ion enter at rest. Find the energy at the electrode to first order in $a$.*

**Student:** Why do we need this? If the ion crosses much faster than the voltage changes, it sees a constant voltage. If it crosses slowly, it sees an average. The boundary is $\omega\tau_i=1$.

**Lecturer:** The two limits are right. Whether the change happens at one is a claim, and we can calculate it. Scale the variables: $\xi=x/s$, $u=t/\tau_i$ and $\theta=\omega\tau_i$. The number $\theta$ is the phase by which the drive advances during one unperturbed transit. With $\tau_i^2=9s^2M/(2eU)$, Newton's law becomes

$$\xi''=6\,\xi^{1/3}\left[1+a\cos(\theta u+\psi)\right].$$

**Student:** Without the ripple, $\xi=u^3$ solves it, which is the motion of Problem 1.

**Lecturer:** So write $\xi=u^3+a\delta(u)$ and keep the first order:

$$\delta''=\frac{2\delta}{u^2}+6u\cos(\theta u+\psi).$$

Multiply by $u^2$. The terms in $\delta$ combine into a total derivative:

$$\frac{d}{du}\left(u^2\delta'-2u\delta\right)=6u^3\cos(\theta u+\psi).$$

Near the edge the cosine is nearly $\cos\psi$, and $\delta=\tfrac32u^3\cos\psi$ solves the equation there. The bracket therefore vanishes at $u=0$, and

$$\delta'(1)-2\delta(1)=6\int_0^1u^3\cos(\theta u+\psi)\,du.$$

**Student:** But the perturbed ion doesn't arrive at $u=1$.

**Lecturer:** Right, and that is why this combination is useful. The ion reaches $\xi=1$ at $u=1-a\delta(1)/3$. Its scaled speed there is

$$\xi'=3-2a\delta(1)+a\delta'(1).$$

The unperturbed value 3 corresponds to the energy $eU$, so the energy at the electrode is

$$K=eU\left(\frac{\xi'}{3}\right)^2=eU\left[1+4a\int_0^1u^3\cos(\theta u+\psi)\,du\right].$$

Ions enter at every phase $\psi$. The energy thus swings about $eU$ with amplitude $a\,g(\theta)\,eU$, where

$$g=(C^2+S^2)^{1/2},\qquad C+iS=4\int_0^1u^3e^{i\theta u}\,du.$$

Repeated integration by parts gives

$$C=4\left[\frac{\sin\theta}{\theta}+\frac{3\cos\theta}{\theta^2}-\frac{6\sin\theta}{\theta^3}+\frac{6(1-\cos\theta)}{\theta^4}\right],$$

$$S=4\left[-\frac{\cos\theta}{\theta}+\frac{3\sin\theta}{\theta^2}+\frac{6\cos\theta}{\theta^3}-\frac{6\sin\theta}{\theta^4}\right].$$

**Student:** And the limits?

**Lecturer:** For small $\theta$, treat $4u^3$ as a normalised weight on the interval from 0 to 1. The mean of $u$ is $4/5$ and the mean of $u^2$ is $2/3$, so

$$g^2=1-\theta^2\left[\frac23-\left(\frac45\right)^2\right]+\dots,\qquad g=1-\frac{\theta^2}{2}\left[\frac23-\left(\frac45\right)^2\right]+\dots$$

For large $\theta$ the terms in $1/\theta$ dominate $C$ and $S$, and $g\to4/\theta$. Hence

- $\omega\tau_i\ll1$ is the low-frequency regime: $g\to1$, and the energy follows the instantaneous voltage;
- $\omega\tau_i\gg1$ is the high-frequency regime: $g\to0$, and the energy settles at $eU$, set by the mean voltage.

**Student:** So my boundary at one was wrong?

**Lecturer:** It was too low for this model. The two limiting forms, $1$ and $4/\theta$, meet at $\theta=4$, and $g$ equals one half at $\theta=$ 7.89. The ion covers most of its path, and gains most of its energy, late in the transit. The early part, where it lingers, counts little in the weight $4u^3$.

## Problem 6: CF₃⁺ under a 400 kHz bias

*A wafer electrode in a CF₄ plasma is biased at 400 kHz, and the mean sheath voltage is 500 V. Find the sheath width, the transit time of CF₃⁺ and the frequency regime. Repeat the last step for 13.56 MHz at the same mean voltage.*

**Student:** I can't start. The formula wants $n_s$ and $T_e$, and you gave me neither.

**Lecturer:** Then we choose a model plasma. Assume an edge density of 10¹⁰ cm$^{-3}$ and an electron temperature of 3 V. Let CF₃⁺, of mass 69.0 amu, be the sole positive ion, with no negative ions at the sheath edge. Assume also a voltage ripple of relative amplitude $a=$ 0.1, small enough for Problem 5. The answers belong to this model.

**Student:** First the plasma quantities. I get $\omega_{pi}=$ 1.59 × 10⁷ s$^{-1}$, $\lambda_D=$ 0.129 mm and $2U/T_e=$ 333. The width follows from Problem 3:

$s=$ 4.74 mm.

The final speed is $v_w=$ 37.4 km/s, and the relation of Problem 1 gives

$\tau_i=$ 380 ns.

**Lecturer:** Check it against the other form.

**Student:** $\sqrt2\,(2U/T_e)^{1/4}/\omega_{pi}$ gives 380 ns, the same. With the Bohm entry speed of Problem 4 it becomes 370 ns, a factor 0.973 of the first value.

**Lecturer:** Now the regime. Use $\omega=2\pi f$, not $f$.

**Student:** At 400 kHz, $\omega\tau_i=$ 0.955. That is neither much less than one nor much greater. Your criterion has nothing to say, exactly where I need it.

**Lecturer:** The pair of inequalities has nothing to say. The response function does.

| Drive frequency | $\omega\tau_i$ | $g$ | Full energy spread $2ag\,eU$ |
|---|---|---|---|
| 400 kHz | 0.955 | 0.988 | 98.8 eV |
| 13.56 MHz | 32.4 | 0.123 | 12.3 eV |

A perfectly slow drive would give a spread of 100 eV. At 400 kHz the ion energy keeps more than nine tenths of that. The transit takes a fraction 0.152 of a period, and the response lies on the low-frequency side. At 13.56 MHz less than a fifth of the spread survives, which is the high-frequency side.

**Student:** You picked the density, though. Could another choice reverse the verdict at 400 kHz?

**Lecturer:** Work out how far you would have to go. At fixed $U$ and $T_e$, $\omega\tau_i$ scales as $n_s^{-1/2}$.

**Student:** To reach the crossing point $\omega\tau_i=4$, the density must drop to 5.70 × 10⁸ cm$^{-3}$. The sheath would then be 19.8 mm wide, since $s$ scales the same way.

**Lecturer:** And a wider sheath asks more of the collisionless premise, because the mean free path of the ion must exceed $s$. At a higher density, $\omega\tau_i$ falls and the 400 kHz drive moves further into the low-frequency regime.

**Student:** So the transit time gives me the scale, and $g(\omega\tau_i)$ tells me how much of the ripple the ion keeps.

**Lecturer:** For a small ripple on a collisionless Child sheath of fixed width with $U\gg T_e$, yes.